# Two derivations of the cosh law for intrinsic semiconductor space-charge capacitance: test program

```python
# Result under test: for a thick intrinsic semiconductor (bulk n = p = n_i),
# Boltzmann carriers, the differential space-charge capacitance per area is
#     C(V) = C0 cosh(eV / 2kT),  C0 = eps_r / (4 pi L),
#     L^2 = eps_r kT / (8 pi n_i)   (atomic units),
# with V the surface potential relative to the bulk (band bending).
# The minimum is at V = 0; unequal bulk densities move it away.
# Numerical side: lengths in nm, potentials in V, charge in units of e.
import numpy as np
import mpmath
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

# Rough model inputs, in the regime of a nearly intrinsic Ge electrode
T = 300.0                  # K
eps_r = 16.0
ni_cm3 = 2.0e13            # cm^-3
gap = 0.66                 # eV
helmholtz = 10.0           # uF/cm^2, liquid-side layer
donors_cm3 = 1.0e13        # cm^-3, residual net donors
breakdown = 0.1            # MV/cm
lifetime = 1.0e-4          # s

kT = sc.k * T / sc.e                       # eV, also V for charge e
eps = eps_r * sc.epsilon_0 / sc.e * 1e-9   # e / (V nm)
ni = ni_cm3 * 1e-21                        # nm^-3
to_uF = sc.e * 1e14 * 1e6                  # e/(V nm^2) -> uF/cm^2

# Derived formulas, evaluated in atomic units and then converted
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree = sc.physical_constants["Hartree energy in eV"][0]
kT_au = kT / hartree
ni_au = ni * bohr_nm**3
L_au = np.sqrt(eps_r * kT_au / (8 * np.pi * ni_au))
L = L_au * bohr_nm
C0 = eps_r / (4 * np.pi * L_au) / (hartree * bohr_nm**2)


def cosh_law(V):
    return C0 * np.cosh(V / (2 * kT))


def charge_law(V):
    q_au = -eps_r * kT_au / (2 * np.pi * L_au) * np.sinh(V / (2 * kT))
    return q_au / bohr_nm**2


# Direct finite-volume solution of Poisson's equation
x = 12000.0 * np.expm1(6 * np.linspace(0, 1, 3001)) / np.expm1(6)
h = np.diff(x)
cell = np.zeros_like(x)
cell[:-1] += h / 2
cell[1:] += h / 2


def solve_poisson(V, n_bulk, p_bulk):
    """Return the potential profile and total charge per area."""
    phi = V * np.exp(-x / 1000.0)
    phi[-1] = 0.0
    for _ in range(100):
        n = n_bulk * np.exp(phi / kT)
        p = p_bulk * np.exp(-phi / kT)
        rho = p - n + n_bulk - p_bulk
        residual = np.diff(np.diff(phi) / h) + (cell * rho)[1:-1] / eps
        bands = np.zeros((3, len(x) - 2))
        bands[0, 1:] = 1 / h[1:-1]
        bands[2, :-1] = 1 / h[1:-1]
        bands[1] = (-1 / h[:-1] - 1 / h[1:]
                    - (cell * (n + p))[1:-1] / (kT * eps))
        step = solve_banded((1, 1), bands, -residual)
        phi[1:-1] += step
        if np.max(np.abs(step)) < 1e-11:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    rho = (p_bulk * np.exp(-phi / kT) - n_bulk * np.exp(phi / kT)
           + n_bulk - p_bulk)
    return phi, np.sum(cell * rho)


def direct_capacitance(V, n_bulk=ni, p_bulk=ni, dV=1e-4):
    q_plus = solve_poisson(V + dV, n_bulk, p_bulk)[1]
    q_minus = solve_poisson(V - dV, n_bulk, p_bulk)[1]
    return -(q_plus - q_minus) / (2 * dV)


# Capacitance law, position of the minimum
V_scan = np.array([-0.2, -0.1, -0.02, 0.0, 0.02, 0.1, 0.2])
C_scan = np.array([direct_capacitance(V) for V in V_scan])
assert np.allclose(C_scan, cosh_law(V_scan), rtol=2e-4, atol=0)
assert V_scan[np.argmin(C_scan)] == 0.0

# Charge, surface field and potential profile at the largest bending
V_ex = 0.2
u_ex = V_ex / kT
phi_ex, Q_ex = solve_poisson(V_ex, ni, ni)
field_direct = -np.gradient(phi_ex, x, edge_order=2)[0]
field_law = 2 * kT / L * np.sinh(u_ex / 2)
assert abs(Q_ex / charge_law(V_ex) - 1) < 2e-4
assert abs(field_direct / field_law - 1) < 2e-4
near = x < 5 * L
profile_law = np.tanh(u_ex / 4) * np.exp(-x[near] / L)
assert np.max(np.abs(np.tanh(phi_ex[near] / (4 * kT))
                     - profile_law)) < 1e-4
integral_ratio = -Q_ex / V_ex / direct_capacitance(V_ex)
z_ex = u_ex / 2
assert abs(integral_ratio / (np.tanh(z_ex) / z_ex) - 1) < 4e-4


def capacitance_from_surface(rho_surface, pressure_gain):
    """C = |volume charge density at the surface / surface field|."""
    return abs(rho_surface) / np.sqrt(2 * kT * pressure_gain / eps)


# Residual donors: flat band is no longer the minimum
donors = donors_cm3 * 1e-21
n_b = donors / 2 + np.sqrt(donors**2 / 4 + ni**2)
p_b = ni**2 / n_b


def doped_capacitance(u):
    gain = (n_b * (np.expm1(u) - u) + p_b * (np.expm1(-u) + u))
    rho = -n_b * np.expm1(u) + p_b * np.expm1(-u)
    return capacitance_from_surface(rho, gain)


slope_law = (n_b - p_b) / (3 * (n_b + p_b))
du = 0.05
slope_direct = np.log(direct_capacitance(du * kT, n_b, p_b)
                      / direct_capacitance(-du * kT, n_b, p_b)) / (2 * du)
assert abs(slope_direct - slope_law) < 5e-4
u_min = minimize_scalar(doped_capacitance, bounds=(-2.0, -0.02),
                        method="bounded").x
C_doped_min = direct_capacitance(u_min * kT, n_b, p_b)
C_doped_flat = direct_capacitance(0.0, n_b, p_b)
assert abs(C_doped_min / doped_capacitance(u_min) - 1) < 2e-4
assert C_doped_min < C_doped_flat


# Fermi-Dirac statistics with equal effective band densities
def fermi_integral(j, eta):
    value = -mpmath.polylog(j + 1, -mpmath.exp(eta))
    return float(mpmath.re(value))


for j in (0.5, 1.5):
    direct = quad(lambda t: t**j / (1 + np.exp(t + 1.0)), 0, 60)[0]
    direct /= float(mpmath.gamma(j + 1))
    assert abs(fermi_integral(j, -1.0) / direct - 1) < 1e-6

band_density = ni * np.exp(gap / (2 * kT))


def degenerate_change(V):
    u, eta = V / kT, -gap / (2 * kT)
    rho = band_density * (fermi_integral(0.5, eta + u)
                          - fermi_integral(0.5, eta - u))
    gain = band_density * (fermi_integral(1.5, eta + u)
                           + fermi_integral(1.5, eta - u)
                           - 2 * fermi_integral(1.5, eta))
    return capacitance_from_surface(rho, gain) / cosh_law(V) - 1


# Quantum exclusion at a hard wall, same mass for electrons and holes:
# field-free thermal density factor
# 1 - exp(-(x/wall)^2), wall^2 = hbar^2 / (2 m kT)
def wall_length(mass):
    return np.sqrt(sc.hbar**2 / (2 * mass * sc.m_e * sc.k * T)) * 1e9


# Check of that factor by explicit summation over states of a wide box
level = np.arange(1, 501)
box = 100.0                                # in units of wall
weight = np.exp(-(np.pi * level / box)**2)
for position in (0.5, 1.0, 2.0):
    waves = np.sin(level * np.pi * position / box)**2
    density = 2 * np.sqrt(np.pi) * 2 / box * np.sum(weight * waves)
    assert abs(density - (1 - np.exp(-position**2))) < 1e-8


def wall_change(V, mass):
    """Relative change of C at fixed band bending V."""
    wall, u_target = wall_length(mass) / L, V / kT

    def surface(tail):
        start = 8 * wall
        u0 = 4 * np.arctanh(np.tanh(tail / 4) * np.exp(-start))
        result = solve_ivp(
            lambda s, y: [y[1],
                          np.sinh(y[0]) * (1 - np.exp(-(s / wall)**2))],
            (start, 0.0), [u0, -2 * np.sinh(u0 / 2)],
            method="DOP853", rtol=1e-10, atol=1e-12)
        assert result.success
        return result.y[0, -1], -result.y[1, -1]

    tail = brentq(lambda t: surface(t)[0] - u_target,
                  u_target, 1.3 * u_target)
    u_hi, s_hi = surface(tail + 1e-3)
    u_lo, s_lo = surface(tail - 1e-3)
    return (s_hi - s_lo) / (u_hi - u_lo) / np.cosh(u_target / 2) - 1


masses = (0.1, 0.4)
for mass in masses:
    u = 0.05 / kT
    missing = np.sqrt(np.pi) / 2 * wall_length(mass)
    first_order = -missing / L * np.cosh(u) / np.cosh(u / 2)
    # 5 percent covers the fall of u across the layer and second-order terms
    assert abs(wall_change(0.05, mass) / first_order - 1) < 0.05

# Liquid-side layer, temperature, field and frequency
C_ex = cosh_law(V_ex) * to_uF
series_change = 1 / (1 + C_ex / helmholtz) - 1
liquid_drop = abs(charge_law(V_ex)) * to_uF / helmholtz
T_hot = T + 10
ni_ratio = (T_hot / T)**1.5 * np.exp(
    gap * sc.e / (2 * sc.k) * (1 / T - 1 / T_hot))
C0_hot_change = np.sqrt(ni_ratio * T / T_hot) - 1
field_MV_cm = field_law * 10

print(f"Temperature: {T:.0f} K; kT = {kT:.5f} eV")
print(f"Relative permittivity: {eps_r:.0f}")
print(f"Intrinsic density: {ni_cm3:.1e} cm^-3")
print(f"Band gap: {gap:.2f} eV")
print(f"Screening length L: {L:.1f} nm = {10 * L:.0f} angstrom")
print(f"Flat-band capacitance C0: {C0 * to_uF:.5f} uF/cm^2")
print(f"C0 converted: {C0 / 100:.3e} e/(V angstrom^2)")
print("Bending (V), direct C, cosh-law C (uF/cm^2):")
for V, C in zip(V_scan, C_scan):
    print(f"  {V:+.2f}  {C * to_uF:.5f}  {cosh_law(V) * to_uF:.5f}")
print(f"Example bending: {V_ex:.2f} V; eV/2kT = {z_ex:.3f}")
print(f"cosh(eV/2kT) there: {np.cosh(z_ex):.2f}")
print(f"Charge there: {Q_ex * to_uF:.5f} uC/cm^2")
print(f"Integral/differential capacitance: {integral_ratio:.4f}")
print(f"Surface field: {field_MV_cm:.4f} MV/cm")
print(f"Rough breakdown field: {breakdown:.2f} MV/cm")
print(f"Surface electron density: {ni_cm3 * np.exp(u_ex):.2e} cm^-3")
print(f"Effective band density: {band_density * 1e21:.2e} cm^-3")
for V in (0.1, 0.2, 0.3):
    print(f"Fermi-Dirac change of C at {V:.1f} V: "
          f"{100 * degenerate_change(V):.3f} %")
for mass in masses:
    missing = np.sqrt(np.pi) / 2 * wall_length(mass)
    print(f"Normal mass {mass:.1f} m_e: missing layer {missing:.2f} nm")
    for V in (0.1, 0.2):
        print(f"  wall change of C at {V:.1f} V: "
              f"{100 * wall_change(V, mass):.2f} %")
print(f"Liquid-side capacitance: {helmholtz:.0f} uF/cm^2")
print(f"Series change of C at {V_ex:.1f} V: {100 * series_change:.2f} %")
print(f"Liquid-side potential drop: {1000 * liquid_drop:.2f} mV")
print(f"Residual net donors: {donors_cm3:.1e} cm^-3")
print(f"Bulk electrons, holes: {n_b * 1e21:.3e}, {p_b * 1e21:.3e} cm^-3")
print(f"Flat-band d ln C/du: direct {slope_direct:.5f}, "
      f"formula {slope_law:.5f}")
print(f"Minimum with donors at V = {1000 * u_min * kT:.2f} mV")
print(f"C with donors, minimum: {C_doped_min * to_uF:.5f} uF/cm^2")
print(f"C with donors, flat band: {C_doped_flat * to_uF:.5f} uF/cm^2")
print(f"C0 change at fixed gap from {T:.0f} to {T_hot:.0f} K: "
      f"{100 * C0_hot_change:.1f} %")
print(f"Rough carrier lifetime: {lifetime * 1e6:.0f} us")
print(f"Frequency scale 1/(2 pi lifetime): "
      f"{1 / (2 * np.pi * lifetime):.0f} Hz")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 300 K; kT = 0.02585 eV
Relative permittivity: 16
Intrinsic density: 2.0e+13 cm^-3
Band gap: 0.66 eV
Screening length L: 756.0 nm = 7560 angstrom
Flat-band capacitance C0: 0.01874 uF/cm^2
C0 converted: 1.170e-05 e/(V angstrom^2)
Bending (V), direct C, cosh-law C (uF/cm^2):
  -0.20  0.44860  0.44860
  -0.10  0.06617  0.06617
  -0.02  0.02016  0.02016
  +0.00  0.01874  0.01874
  +0.02  0.02016  0.02016
  +0.10  0.06617  0.06617
  +0.20  0.44860  0.44860
Example bending: 0.20 V; eV/2kT = 3.868
cosh(eV/2kT) there: 23.94
Charge there: -0.02317 uC/cm^2
Integral/differential capacitance: 0.2583
Surface field: 0.0164 MV/cm
Rough breakdown field: 0.10 MV/cm
Surface electron density: 4.58e+16 cm^-3
Effective band density: 6.99e+18 cm^-3
Fermi-Dirac change of C at 0.1 V: -0.004 %
Fermi-Dirac change of C at 0.2 V: -0.173 %
Fermi-Dirac change of C at 0.3 V: -7.157 %
Normal mass 0.1 m_e: missing layer 3.40 nm
  wall change of C at 0.1 V: -2.92 %
  wall change of C at 0.2 V: -16.56 %
Normal mass 0.4 m_e: missing layer 1.70 nm
  wall change of C at 0.1 V: -1.49 %
  wall change of C at 0.2 V: -9.35 %
Liquid-side capacitance: 10 uF/cm^2
Series change of C at 0.2 V: -4.29 %
Liquid-side potential drop: 2.32 mV
Residual net donors: 1.0e+13 cm^-3
Bulk electrons, holes: 2.562e+13, 1.562e+13 cm^-3
Flat-band d ln C/du: direct 0.08082, formula 0.08085
Minimum with donors at V = -8.54 mV
C with donors, minimum: 0.01877 uF/cm^2
C with donors, flat band: 0.01903 uF/cm^2
C0 change at fixed gap from 300 to 310 K: 23.9 %
Rough carrier lifetime: 100 us
Frequency scale 1/(2 pi lifetime): 1592 Hz
ALL CHECKS PASSED
```
